# Natural orbitals and the $1/N$ law of configuration interaction

## Two electrons in a periodic box

Atomic units are used, and energies are in hartree ($E_h$). Take a singlet pair whose spatial function depends only on $\mathbf r=\mathbf r_1-\mathbf r_2$ in a periodic box of volume $V$, so $\Psi=F(\mathbf r)$ with $F$ real and even. Read as an integral kernel, $\Psi$ is a convolution. Its eigenfunctions, the natural orbitals (NOs), are plane waves, and its eigenvalues, the natural amplitudes, are $\lambda_{\mathbf k}=\int F e^{-i\mathbf k\cdot\mathbf r}d^3r$.

The relative kinetic energy of two unit masses is $-\nabla_r^2$. If $F\approx\psi_0+cr$ at small $r$, then $-\nabla_r^2(cr)=-2c/r$ must cancel the repulsion $\psi_0/r$, so $c=\psi_0/2$. From $\nabla^2r=2/r$ and $\nabla^2(1/r)=-4\pi\delta$ follows $\nabla^4r=-8\pi\delta$. The transform of $\nabla^4F$ is $k^4\lambda_{\mathbf k}$, and at large $k$ only the delta function survives in it, so
$$\lambda_{\mathbf k}\to-4\pi\psi_0/k^4 .$$
Keeping the $N$ largest $|\lambda|$ means keeping $k<K$, with $N=V\frac{4\pi}{3}K^3/(2\pi)^3=VK^3/6\pi^2$. The discarded part $\delta$ has both electrons above $K$, each pair carrying kinetic energy $2\cdot k^2/2$. With $\sum_{\mathbf k}\to\frac{V}{2\pi^2}\int k^2dk$,
$$\|\delta\|^2=\frac{V}{2\pi^2}\int_K^\infty\frac{16\pi^2\psi_0^2}{k^6}dk=\frac{8V\psi_0^2}{5K^5},\qquad \langle\delta|T|\delta\rangle=\frac{V}{2\pi^2}\int_K^\infty\frac{16\pi^2\psi_0^2}{k^4}dk=\frac{8V\psi_0^2}{3K^3}=\frac{4V^2\psi_0^2}{9\pi^2N}.$$
The missing norm falls as $N^{-5/3}$ and the missing kinetic energy as $N^{-1}$, because each discarded pair is weighted by $k^2\sim N^{2/3}$. The slow decay is fixed by the cusp, which diagonalising the kernel does not remove.

## Helium as the counter-example

The claim to be refuted is that NOs, being optimal, make configuration interaction (CI) converge rapidly in energy. Take the $^1S$ ground state of helium ($Z=2$, non-relativistic, fixed nucleus), with $\Psi$ real, symmetric, normalised and positive. The numerical check expands it in Pekeris perimetric Laguerre functions. Degree 14 (372 terms) gives $E_0=-2.903724368\,E_h$ and degree 12 gives $-2.903724352\,E_h$; the cusp slope at $r_1=r_2=0.5$ and $1.0$ bohr is $0.4999$ and $0.5000$ bohr$^{-1}$. All energy errors $\Delta E$ below are relative to the degree-14 value.

With real spherical harmonics, $\Psi=\sum_lf_l(r_1,r_2)\sum_mY_{lm}(\hat r_1)Y_{lm}(\hat r_2)$. Diagonalising each radial kernel $r_1r_2f_l$ gives $\Psi=\sum_n\lambda_n\phi_n(\mathbf r_1)\phi_n(\mathbf r_2)$, each amplitude occurring $2l+1$ times. $N$ counts all these components, ordered by $|\lambda_n|$. The leading $s$ amplitudes are $0.99599$, $-0.06148$, $-0.00787$, and only one of the first 1000 amplitudes is positive, in line with the sign found in the box. Let $S$ be the overlap of $\Psi$ with the normalised $N$-term sum, and $\Delta E$ the error of full CI in those $N$ orbitals.

| $N$ | $1-S^2$ | $\Delta E$ ($E_h$) | $N\Delta E$ ($E_h$) |
|---|---|---|---|
| 30 | $1.832\times10^{-5}$ | $8.888\times10^{-4}$ | 0.0267 |
| 102 | $2.450\times10^{-6}$ | $2.573\times10^{-4}$ | 0.0262 |
| 302 | $3.796\times10^{-7}$ | $8.272\times10^{-5}$ | 0.0250 |
| 1006 | $4.956\times10^{-8}$ | $2.396\times10^{-5}$ | 0.0241 |

Multiplying $N$ by $1006/30=33.5$ lowers $1-S^2$ by a factor $370$ and $\Delta E$ by a factor $37$. The ratio $\Delta E/(1-S^2)$, the energy per unit of discarded norm, grows from $48.5$ to $483\,E_h$, close to the factor $33.5^{2/3}=10.4$. Between $N=302$ and $1006$ the log-log slopes are $-1.03$ for the energy and $-1.69$ for the overlap deficit. A thousand NOs still leave $5.26$ cm$^{-1}$.

NOs are also not the best orbitals for the energy. A second set of 1006 orbitals, defined below, has a best overlap deficit of $1.322\times10^{-7}$, which is $2.67$ times the NO value, and a CI error of $2.129\times10^{-5}\,E_h$, which is $0.889$ of the NO value. This comparison is made at $N=1006$ only. It shows that the NOs are not energy-optimal at that size; it does not show that the second set is better at other $N$.

## The correct statement

Let $\psi(\mathbf R)=\Psi(\mathbf R,\mathbf R)>0$ and $I_p=\int\psi^p\,d^3R$, for a two-electron singlet ground state with $E_0<-5Z^2/8$.

1. Among all sets of $N$ orbitals the leading NOs maximise the overlap, and $1-S^2=\sum_{n>N}\lambda_n^2$. This is exact.
2. To leading semiclassical order, $|\lambda_n|\approx(A/n)^{4/3}$, $1-S^2\approx\frac35A^{8/3}N^{-5/3}$, and NO-CI has $\Delta E\approx C/N$, with $A=(4\pi)^{3/4}I_{3/4}/6\pi^2$ and $C=4I_{3/4}I_{5/4}/9\pi^2$.
3. For any $N$ orbitals, exactly, $\Delta E\ge\kappa S^2\sum_{n>N}s_n^2$, where $S$ is the overlap of the CI function, $s_n$ are the singular values of $|p_1|\Psi$ ($|p|$ multiplies each plane wave by $k$), and $\kappa>0$ does not depend on $N$. Semiclassically the sum is $C_{\rm opt}/N$ with $C_{\rm opt}=4I_1^2/9\pi^2\le C$.

## Proof

**Best rank-$N$ approximation (Eckart–Young).** Let $G=\sum_n\sigma_nf_n(\mathbf r_1)g_n(\mathbf r_2)$ with orthonormal $f_n$, orthonormal $g_n$ and decreasing $|\sigma_n|$. Let $\Phi$ have its $\mathbf r_2$ dependence in an $N$-dimensional space with projector $P$, and $Q=1-P$. Splitting $G-\Phi$ into its $P$ and $Q$ parts in $\mathbf r_2$, which are orthogonal, gives $\|G-\Phi\|^2\ge\|GQ\|^2=\sum_n\sigma_n^2(1-w_n)$, where $w_n=\langle g_n|P|g_n\rangle$ obeys $0\le w_n\le1$ and $\sum_nw_n\le N$. Then
$$\sum_n\sigma_n^2w_n-\sum_{n\le N}\sigma_n^2=\sum_{n\le N}\sigma_n^2(w_n-1)+\sum_{n>N}\sigma_n^2w_n\le\sigma_N^2\Big(\sum_nw_n-N\Big)\le0,$$
because $w_n-1\le0$ multiplies $\sigma_n^2\ge\sigma_N^2$ in the first sum and $w_n\ge0$ multiplies $\sigma_n^2\le\sigma_N^2$ in the second. Hence $\|G-\Phi\|^2\ge\sum_{n>N}\sigma_n^2$, with equality for the truncated sum. For $G=\Psi$ and normalised $\Phi$, $\min_c\|\Psi-c\Phi\|^2=1-S^2$, which proves statement 1. With more than two electrons the same inequality shows that NOs maximise the trace of the one-particle density matrix in the chosen space, and that $1-S^2$ is at least the sum of the discarded occupations (normalised to total 1). The equality, and the optimality of NOs for the overlap, are then in general lost.

**Counting.** With $\mathbf R=(\mathbf r_1+\mathbf r_2)/2$, the cusp argument gives $\Psi\approx\psi(\mathbf R)(1+r/2)$. Terms odd in $\mathbf r$ vanish by symmetry, so the next non-smooth terms are cubic and smaller by $k^{-2}$. Divide space into cells large compared with $1/k$ and small compared with the length over which $\psi$ changes, and apply the box result in each. This is the Weyl counting law; it is used here at leading order and tested numerically, not proved rigorously. It needs $k\gg|\nabla\ln\psi|$, which fails in the far tail, where the cutoff $K$ found below tends to zero. It also needs $k\gg1/R$, because the kinks of $\Psi$ at the nucleus limit the expansion in $\mathbf r$ to $r\ll R$, and this fails within a distance of order $1/K$ of the nucleus. These regions produce finite-$N$ corrections. Amplitudes exceed $\epsilon$ in size for $k<K(\mathbf R)$ with $K^4=4\pi\psi/\epsilon$, so
$$N=\int\frac{K^3}{6\pi^2}d^3R=\frac{(4\pi)^{3/4}I_{3/4}}{6\pi^2}\,\epsilon^{-3/4}=A\,\epsilon^{-3/4}.$$
Thus $\epsilon=(A/N)^{4/3}$, and $\sum_{n>N}\lambda_n^2\approx A^{8/3}\int_N^\infty n^{-8/3}dn=\frac35A^{8/3}N^{-5/3}$.

**Energy of the truncated sum.** Put $\Phi_N=\sum_{n\le N}\lambda_n\phi_n\phi_n$ and $\delta=\Psi-\Phi_N$, so $\langle\Phi_N|\Phi_N\rangle=S^2$. Since $(H-E_0)\Psi=0$,
$$\Delta E_{\rm trunc}\,S^2=\langle\delta|H-E_0|\delta\rangle .$$
In $\langle\phi_n\phi_n|T_1|\phi_m\phi_m\rangle$ the second electron gives $\delta_{nm}$, so $\langle\delta|T|\delta\rangle=\sum_{n>N}\lambda_n^2\langle\phi_n|p^2|\phi_n\rangle$ exactly. Cell by cell, the box formula gives
$$\langle\delta|T|\delta\rangle\approx\frac83\int\frac{\psi^2}{K^3}d^3R=\frac83\frac{\epsilon^{3/4}}{(4\pi)^{3/4}}I_{5/4}=\frac83\cdot\frac{I_{3/4}I_{5/4}}{6\pi^2N}=\frac CN .$$

For the repulsion, $\delta$ has relative-coordinate transform $-4\pi\psi/k^4$ for $k>K$, and $1/r$ has transform $4\pi/q^2$. The angular average of $|\mathbf k-\mathbf k'|^{-2}$ is $\frac12\int_{-1}^1d\mu\,(k^2+k'^2-2kk'\mu)^{-1}=\frac{1}{2kk'}\ln\left|\frac{k+k'}{k-k'}\right|$. Two factors $4\pi\psi$, one $4\pi$ from the potential and two from solid angles give, per unit volume,
$$\frac{(4\pi)^5\psi^2}{(2\pi)^6}\cdot\frac12\int_K^\infty\!\!\int_K^\infty\frac{dk\,dk'}{k^3k'^3}\ln\left|\frac{k+k'}{k-k'}\right| ,\qquad\frac{(4\pi)^5}{(2\pi)^6}=\frac{16}{\pi}.$$
The integrand is symmetric, so take twice the region $k>k'$ and set $k=k'/t$, $|dk|=k'dt/t^2$. The double integral becomes $2\int_K^\infty k'^{-5}dk'\int_0^1t\ln\frac{1+t}{1-t}dt$. Expanding the logarithm as $2\sum_jt^{2j+1}/(2j+1)$ turns the $t$ integral into $\sum_j\left[\frac1{2j+1}-\frac1{2j+3}\right]=1$. The double integral is $1/2K^4$, the density is $4\psi^2/\pi K^4=\epsilon\psi/\pi^2$, and
$$\langle\delta|r_{12}^{-1}|\delta\rangle\approx DN^{-4/3},\qquad D=A^{4/3}I_1/\pi^2 .$$
The term $-E_0\|\delta\|^2$ is of order $N^{-5/3}$. So is the nuclear attraction semiclassically: it is the norm density $8\psi^2/5K^5$ weighted by $-2Z/R$, which is integrable at $R=0$.

**Two inequalities.** Hardy's inequality follows from $0\le\int|\nabla f+\hat{\mathbf r}f/2r|^2$. The cross term is $\int(\hat{\mathbf r}/2r)\cdot\nabla f^2=-\frac12\int f^2/r^2$ by parts, since $\nabla\cdot(\hat{\mathbf r}/r)=1/r^2$, and the square term is $\frac14\int f^2/r^2$. Hence $\|f/r\|\le2\|\nabla f\|$.

The second concerns any $\eta\perp\Psi$. Let $H_0=H-1/r_{12}\le H$. On functions orthogonal to its $1s^2$ state, $H_0\ge-Z^2/2-Z^2/8=-5Z^2/8$. Choose $f=\alpha\Psi+\beta\eta$ orthogonal to $1s^2$; $\beta\ne0$ because $\Psi$ and $1s^2$ are both positive. Then $\alpha^2E_0+\beta^2\langle\eta|H|\eta\rangle\ge-\frac58Z^2(\alpha^2+\beta^2\|\eta\|^2)$, and since $E_0<-5Z^2/8$ this forces $\langle\eta|H|\eta\rangle\ge-\frac58Z^2\|\eta\|^2$. So $H-E_0\ge g=-5Z^2/8-E_0$ on such $\eta$. Also $p^2/4-Z/r$ is a hydrogenic problem of mass 2 with ground energy $-Z^2$, so $H-E_0\ge T/2-b$ with $b=2Z^2+E_0$. Weighting the second bound by $\theta=g/(g+b)$ and the first by $1-\theta$ cancels the constants, because $(1-\theta)g=\theta b$:
$$\langle\eta|H-E_0|\eta\rangle\ge\kappa\langle\eta|T|\eta\rangle,\qquad\kappa=\frac{g}{2(g+b)} .$$
For helium $g=-2.5+2.9037=0.4037\,E_h$, $b=5.0963\,E_h$ and $\kappa=0.4037/11.000=0.0367$. If $E_0\ge-5Z^2/8$, this estimate of the gap is empty and another is needed.

**CI relaxation.** Write the CI function as $\Phi_N+\chi$, with $\chi$ symmetric, built from the retained NOs and orthogonal to $\Phi_N$. It is orthogonal to $\delta$, hence to $\Psi$. A one-electron operator cannot connect $\chi$ to $\delta$, because the spectator electron is inside the space in one and outside it in the other. With $\tau=\langle\chi|T|\chi\rangle=\|\nabla_1\chi\|^2$ (by symmetry the two electrons contribute equally) and Hardy's inequality in $\mathbf r_1$ about $\mathbf r_2$,
$$\langle\delta-\chi|H-E_0|\delta-\chi\rangle\ge\langle\delta|H-E_0|\delta\rangle-4\|\delta\|\sqrt\tau+\kappa\tau\ge\langle\delta|H-E_0|\delta\rangle-\frac{4\|\delta\|^2}{\kappa},$$
the last step by minimising over $\sqrt\tau$. The norm $S^2+\|\chi\|^2$ matters less. The squared overlap of the CI function is $S^4/(S^2+\|\chi\|^2)$, so $\|\chi\|^2/(S^2+\|\chi\|^2)$ is at most its overlap deficit, which is at most $\Delta E/g=O(1/N)$; this changes $\Delta E$ by $O(N^{-2})$. Relaxation is therefore $O(N^{-5/3})$ and leaves $C$ unchanged, which completes statement 2.

**Arbitrary orbitals.** Scale any symmetric $N$-orbital function so that $\langle\Psi|\Phi\rangle=1$. Then $\eta=\Phi-\Psi\perp\Psi$, $\langle\Phi|\Phi\rangle=1/S^2$, and $\Delta E/S^2=\langle\eta|H-E_0|\eta\rangle\ge\kappa\||p_1|\eta\|^2$. The $\mathbf r_2$ dependence of $|p_1|\Phi$ lies in the span of the $N$ orbitals, so the rank-$N$ inequality with $G=|p_1|\Psi$ gives $\||p_1|\eta\|^2\ge\sum_{n>N}s_n^2$. Poor overlap is no escape, since $\Delta E\ge g(1-S^2)$. In a cell $s=k\cdot4\pi\psi/k^4$, so $K^3=4\pi\psi/s$, $N=4\pi I_1/6\pi^2s$, $s_n\approx2I_1/3\pi n$, and the tail is $4I_1^2/9\pi^2N$. The Cauchy–Schwarz inequality applied to $\psi=\psi^{3/8}\psi^{5/8}$ gives $I_1^2\le I_{3/4}I_{5/4}$, with equality only for constant $\psi$, the box. This is statement 3. When $\|\eta\|^2$ falls faster than $1/N$, Hardy's inequality bounds each Coulomb term by a multiple of $\|\eta\|\,\|\nabla_1\eta\|$, so $\Delta E$ approaches $\langle\eta|T|\eta\rangle$ and $C_{\rm opt}/N$ itself is the asymptotic floor, without the factor $\kappa$.

The exponents come from the power $k^{-4}$. A non-smooth term with transform $k^{-m}$ gives a kinetic tail $\int_Kk^{4-2m}dk\propto N^{-(2m-5)/3}$. In a triplet $\psi=0$, the constants above vanish, and the leading term $r\,(\mathbf a\cdot\mathbf r)$ has $m=5$, which gives $N^{-5/3}$ by the same counting; that case is not computed here.

## The constants for helium

The on-top function gives $I_{3/4}=1.4661$, $I_1=0.6541$, $I_{5/4}=0.3561$. With $(4\pi)^{3/4}=6.674$, $6\pi^2=59.22$ and $4/9\pi^2=0.04503$,
$$A=\frac{6.674\times1.4661}{59.22}=0.1652,\qquad\tfrac35A^{8/3}=0.00493,\qquad D=\frac{0.1652^{4/3}\times0.6541}{\pi^2}=0.00601\,E_h,$$
$$C=0.04503\times1.4661\times0.3561=0.02351\,E_h=5160\ \text{cm}^{-1},\qquad C_{\rm opt}=0.04503\times0.6541^2=0.0193\,E_h .$$
None of these uses a natural orbital. The diagonalised spectrum gives a mean $n|\lambda_n|^{3/4}=0.1673$ over $n=500$ to $1000$, which is $1.3\,\%$ above $A$. At $N=1006$, $N^{5/3}(1-S^2)=0.00501$ against $0.00493$, $N\langle\delta|T|\delta\rangle=0.02358\,E_h$ against $C$, and $N\Delta E=0.02410\,E_h$ against $C+DN^{-1/3}=0.02411\,E_h$. The program asserts these four comparisons to between 6 and 12 %; the last agreement is closer than the neglected terms justify. The sequence $N^{5/3}(1-S^2)=0.00531,\ 0.00545,\ 0.00516,\ 0.00501$ is not monotonic; clustering of amplitudes into shells is a conjectured cause.

At $N=1006$ the kinetic term is $0.02358/1006=2.344\times10^{-5}\,E_h$ of $\Delta E_{\rm trunc}=2.3975\times10^{-5}\,E_h$. The nuclear term is $-2.70\times10^{-7}\,E_h$, or $-5.45\,E_h$ per unit of $\|\delta\|^2$, against $-5.51\,E_h$ at $N=30$, as the $N^{-5/3}$ scaling requires. The repulsion term is obtained as the remainder of the energy identity, so only its comparison with $DN^{-4/3}$ carries information. At $N=302$ it is $3.22\times10^{-6}$ against $2.97\times10^{-6}\,E_h$, 9 % high and asserted to 30 %. At $N=1006$ it is $6.65\times10^{-7}$ against $5.96\times10^{-7}\,E_h$, 12 % high. At $N=30$ and $102$ it is 10 % high, so the excess stays between 9 and 12 % over the whole range and does not shrink; its cause is not identified here. CI relaxation is a fraction $7.5\times10^{-4}$ of $\Delta E$, about $1.8\times10^{-8}\,E_h$, far inside the bound $4\times4.956\times10^{-8}/0.0367=5.4\times10^{-6}\,E_h$.

The second orbital set consists of the $\mathbf r_2$ singular functions of $|p_1|\Psi$. The tail gives $N\sum_{n>N}s_n^2=0.01950\,E_h$, about 1 % above $C_{\rm opt}$, and CI in these orbitals gives $N\Delta E=0.02142\,E_h$, which is $1.11\,C_{\rm opt}$ and lies below the NO value. $C_{\rm opt}/N$ enters only as a lower bound; whether this set, or any other, attains it as $N$ grows is not shown here. Since $C_{\rm opt}/C=0.819$, a change to orbitals whose $\|\eta\|^2$ falls faster than $1/N$ can gain at most 18 % in the asymptotic prefactor; without that condition only the weaker bound with the factor $\kappa$ has been proved here. From $C/N$, errors of $1$, $0.1$ and $0.01\ \text{m}E_h$ need about 24, 240 and 2400 NOs; the corresponding leading-order estimates from $C_{\rm opt}/N$, under the same condition, are about 19, 190 and 1900, which are asymptotic figures and not bounds at finite $N$. The leading-order law underestimates the NO-CI error at every $N$ computed, since $N\Delta E$ lies above $C$ by 13 % at $N=30$, 6 % at $N=302$ and 2.5 % at $N=1006$.

The role of the cusp is tested with the model kernel $e^{-2(r_1+r_2)}\left[1+\frac12\sqrt{r_{12}^2+4}\right]$, which keeps the kinks at the nucleus, though only as separable one-electron factors, and is smooth at $r_{12}=0$. The mean of $n|\lambda_n|^{3/4}$ over $n=800$ to $1000$, divided by its mean over $n=80$ to $120$, is $0.965$ for helium and $0.0187$ for the model, so the $n^{-4/3}$ law disappears with the electron–electron cusp. Terms linear in $r_{12}$ are not of finite rank in orbitals, so statement 3 does not constrain them; the 372-term explicitly correlated function lies $2.4\times10^{-5}\,E_h$ below the CI in 1006 natural orbitals.

## Computed values

```
largest |lam| at l=20: 2.133e-06; |lam_1101| = 8.177e-06
largest s at l=20: 4.698e-05; s_1101 = 1.289e-04 1/bohr
diagnostic, same s with |p| applied after L2 projection: 2.513e-04 1/bohr
E0 degree 12 (252 terms) = -2.903724352 Eh; degree 14 (372 terms) = -2.903724368 Eh
<T> = 2.90372430 Eh; <Vne> = -6.75326712 Eh
cusp slope at R=0.5, 1.0 bohr = 0.4999, 0.5000 1/bohr
I_3/4 = 1.4661, I_1 = 0.6541, I_5/4 = 0.3561, I_2 = 0.10637 (a.u.)
A = 0.1652; (3/5)A^(8/3) = 0.00493 (dimensionless)
C = 0.02351 Eh; Copt = 0.01926 Eh; Copt/C = 0.819; D = 0.00601 Eh
gap bound g = 0.4037 Eh; kappa = 0.0367
amplitudes s: 0.99599 -0.06148 -0.00787; p: -0.03563 -0.00638; d: -0.00566
positive amplitudes among first 1000 = 1; mean n|lam_n|^(3/4), n=500..1000 = 0.1673
n|lam|^(3/4), ratio n=800..1000 over n=80..120: helium 0.965, cusp-free kernel 0.0187
N=30: 1-S^2 = 1.8324e-05, N^(5/3)(1-S^2) = 0.00531, 1-S^2 of CI = 1.8853e-05
  dE truncated = 8.9199e-04 Eh, dE CI = 8.8877e-04 Eh, N dE CI = 0.02666 Eh
  N<d|T|d> = 0.02606 Eh, N*s-tail = 0.02159 Eh, C+D/N^(1/3) = 0.02545 Eh
  <d|Vne|d> = -1.009e-04 Eh, <d|1/r12|d> = 7.098e-05 Eh, D/N^(4/3) = 6.447e-05 Eh
N=102: 1-S^2 = 2.4497e-06, N^(5/3)(1-S^2) = 0.00545, 1-S^2 of CI = 2.5013e-06
  dE truncated = 2.5774e-04 Eh, dE CI = 2.5728e-04 Eh, N dE CI = 0.02624 Eh
  N<d|T|d> = 0.02553 Eh, N*s-tail = 0.02097 Eh, C+D/N^(1/3) = 0.02480 Eh
  <d|Vne|d> = -1.354e-05 Eh, <d|1/r12|d> = 1.384e-05 Eh, D/N^(4/3) = 1.261e-05 Eh
N=302: 1-S^2 = 3.7958e-07, N^(5/3)(1-S^2) = 0.00516, 1-S^2 of CI = 3.8545e-07
  dE truncated = 8.2796e-05 Eh, dE CI = 8.2715e-05 Eh, N dE CI = 0.02498 Eh
  N<d|T|d> = 0.02432 Eh, N*s-tail = 0.02002 Eh, C+D/N^(1/3) = 0.02441 Eh
  <d|Vne|d> = -2.066e-06 Eh, <d|1/r12|d> = 3.223e-06 Eh, D/N^(4/3) = 2.966e-06 Eh
N=1006: 1-S^2 = 4.9561e-08, N^(5/3)(1-S^2) = 0.00501, 1-S^2 of CI = 5.0173e-08
  dE truncated = 2.3975e-05 Eh, dE CI = 2.3957e-05 Eh, N dE CI = 0.02410 Eh
  N<d|T|d> = 0.02358 Eh, N*s-tail = 0.01950 Eh, C+D/N^(1/3) = 0.02411 Eh
  <d|Vne|d> = -2.702e-07 Eh, <d|1/r12|d> = 6.647e-07 Eh, D/N^(4/3) = 5.961e-07 Eh
log-log slope N=302..1006: energy -1.030, overlap deficit -1.692
CI relaxation / dE at N=1006: 7.47e-04
kinetic-SVD orbitals N=1006: best 1-S^2 = 1.3216e-07, NO value at same N = 4.9561e-08
  dE CI = 2.1292e-05 Eh, N dE CI = 0.02142 Eh, ratio to Copt = 1.112
C = 5160 cm^-1; NO-CI error at N=1006 = 5.26 cm^-1
orbitals for 1 mEh from C/N: NO 24, from Copt/N: 19
orbitals for 0.1 mEh from C/N: NO 235, from Copt/N: 193
orbitals for 0.01 mEh from C/N: NO 2351, from Copt/N: 1926
```
